# Electronic softening of cubic shear stiffness in degenerate n-type silicon: test program

```python
"""Electronic softening of cubic elastic constants in degenerate n-type silicon.

Result under test, for six parabolic valleys on the cubic axes at T = 0:
    change of C' = (C11-C12)/2 :  -n Xu^2 / (4 EF)
    change of C11 + 2 C12      :   0
    change of C44              :   0   (rigid shifts linear in strain)
n  = electron density, EF = Fermi energy measured from the valley bottom,
Xu = uniaxial and Xd = dilational deformation potential,
D  = density of states of one valley at the Fermi level (both spins).
Internal units: eV and nm. Elastic constants are converted to GPa.
The program also sizes effects outside the rigid-shift model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, spherical_jn

# ---------- inputs: rough typical values for silicon ----------
density = 0.05                 # nm^-3, equal to 5e19 cm^-3
mass_l, mass_t = 0.92, 0.19    # in free-electron masses
Xu, Xd = 9.0, 1.0              # eV
X_shear = 7.0                  # eV, two-band shear deformation potential
lattice = 0.543                # nm
valley_offset = 0.15           # distance of minimum from X, in 2 pi / lattice
permittivity = 12.0
C_prime_host, C44_host = 50.0, 80.0    # GPa, rough
frequency, tau_valley = 50e6, 10e-12   # Hz, s

hb2 = const.hbar**2 / (const.m_e * const.e) * 1e18    # hbar^2/m0, eV nm^2
GPa = const.e * 1e27 / 1e9                           # GPa per eV/nm^3
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9 / permittivity  # eV nm
kB = const.k / const.e

mass_d = (mass_l * mass_t**2)**(1/3)
amp = (2*mass_d/hb2)**1.5 / (3*np.pi**2)   # one-valley density = amp * E^1.5
EF = hb2/(2*mass_d) * (np.pi**2*density/2)**(2/3)
n_valley = density/6
D = 1.5*n_valley/EF
keyes = -density*Xu**2/(4*EF)

# ---------- count states in one anisotropic valley ----------
def grid_density(points):
    edge_t = np.sqrt(2*mass_t*EF/hb2)
    edge_l = np.sqrt(2*mass_l*EF/hb2)
    edge = 1.02*edge_l
    kz = (np.arange(points)+0.5)/points*2*edge - edge
    edge_x = 1.02*edge_t
    kx = (np.arange(points)+0.5)/points*2*edge_x - edge_x
    energy = (hb2/2)*((kx[:, None, None]**2 + kx[None, :, None]**2)/mass_t
                      + kz[None, None, :]**2/mass_l)
    cell = (2*edge/points)*(2*edge_x/points)**2
    return 2*np.count_nonzero(energy < EF)*cell/(2*np.pi)**3

counted = grid_density(120)
assert abs(counted/n_valley - 1) < 3e-3   # surface error of a finite k grid

# ---------- ground state of the electron gas at fixed density ----------
def gas(shifts, total, mass_ratio=1.0):
    """Return energy per volume and the density in each valley."""
    shifts = np.asarray(shifts, float)
    weight = amp*np.ones(len(shifts))*np.asarray(mass_ratio)**1.5
    def excess(mu):
        return np.sum(weight*np.maximum(mu-shifts, 0)**1.5) - total
    top = shifts.max() + 1.1*(total/weight.min())**(2/3)
    mu = brentq(excess, shifts.min(), top, xtol=1e-15, rtol=1e-14)
    depth = np.maximum(mu-shifts, 0)
    return mu*total - 0.4*np.sum(weight*depth**2.5), weight*depth**1.5

axis_valleys = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                         [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
diagonal_valleys = np.array([[1, 1, 1], [-1, 1, 1],
                             [1, -1, 1], [1, 1, -1]])/np.sqrt(3)

def strained_energy(voigt, valleys, total):
    e1, e2, e3, e4, e5, e6 = voigt
    strain = np.array([[e1, e6/2, e5/2], [e6/2, e2, e4/2], [e5/2, e4/2, e3]])
    shifts = Xd*np.trace(strain) + Xu*np.einsum(
        'vi,ij,vj->v', valleys, strain, valleys)
    return gas(shifts, total)[0]

def elastic(i, j, valleys=axis_valleys, total=density, step=5e-5):
    value = 0.0
    for si in (1, -1):
        for sj in (1, -1):
            voigt = np.zeros(6)
            voigt[i] += si*step
            voigt[j] += sj*step
            value += si*sj*strained_energy(voigt, valleys, total)
    return value/(4*step**2)

def soft_mode(**options):
    return (elastic(0, 0, **options) - elastic(0, 1, **options))/2

C11, C12, C44 = elastic(0, 0), elastic(0, 1), elastic(3, 3)
C_prime = (C11-C12)/2
step_shift = soft_mode(step=1e-4) - C_prime
assert abs(C_prime/keyes - 1) < 1e-3
assert abs(C11/(-4*D*Xu**2/3) - 1) < 1e-3
assert abs(C12/(2*D*Xu**2/3) - 1) < 1e-3
assert abs(C11 + 2*C12) < 1e-3*abs(keyes)
assert max(abs(elastic(k, k)) for k in (3, 4, 5)) < 1e-5*abs(keyes)
density_ratio = soft_mode(total=8*density)/C_prime
assert abs(density_ratio - 2) < 2e-3

# valleys on cube diagonals must reverse the roles of the two shears
n_diag = density/4
D_diag = 1.5*n_diag/(n_diag/amp)**(2/3)
C44_diag = elastic(3, 3, valleys=diagonal_valleys)
assert abs(C44_diag/(-4*D_diag*Xu**2/9) - 1) < 1e-3
assert abs(soft_mode(valleys=diagonal_valleys)) < 1e-5*abs(C44_diag)

# first strain derivative: the electronic stress
h = 1e-5
unit = np.array([1., 0, 0, 0, 0, 0])
stress = (strained_energy(h*unit, axis_valleys, density)
          - strained_energy(-h*unit, axis_valleys, density))/(2*h)
assert abs(stress/(density*(Xd+Xu/3)) - 1) < 1e-5

# ---------- transfer and energy balance under diag(eta,-eta,0) ----------
eta = 1e-4
pattern = np.array([1, 1, -1, -1, 0, 0])*Xu
energy0 = gas(np.zeros(6), density)[0]
energy1, occupied = gas(eta*pattern, density)
transfer = (n_valley-occupied[0])/n_valley
assert abs(transfer/(D*Xu*eta/n_valley) - 1) < 0.01   # next order in eta
potential_gain = np.sum(eta*pattern*occupied)
kinetic_cost = energy1 - potential_gain - energy0
assert abs(kinetic_cost/potential_gain + 0.5) < 2e-3

eta_empty = (3/(1+2**1.5))**(2/3)*EF/Xu
assert gas(1.001*eta_empty*pattern, density)[1][0] == 0
assert gas(0.99*eta_empty*pattern, density)[1][0] > 0

# ---------- finite temperature ----------
def thermal(total, temperature, points=240):
    """Return C' change by free-energy difference and by -Xu^2 dn/dmu of one valley."""
    kT = kB*temperature
    x, w = np.polynomial.legendre.leggauss(points)
    xmax = np.sqrt(0.2 + 40*kT)
    x, w = (x+1)*xmax/2, w*xmax/2
    E, states = x**2, 3*amp*x**2*w       # density of states times dE
    def number(mu, shifts):
        return sum(np.sum(states*expit((mu-s-E)/kT)) for s in shifts)
    def free_energy(shifts):
        mu = brentq(lambda m: number(m, shifts)-total, -1.0, 0.2,
                    xtol=1e-15, rtol=1e-14)
        omega = -kT*sum(np.sum(states*np.logaddexp(0, (mu-s-E)/kT))
                        for s in shifts)
        return omega + mu*total, mu
    F0, mu0 = free_energy(np.zeros(6))
    F1, _ = free_energy(eta*pattern)
    f = expit((mu0-E)/kT)
    return (F1-F0)/(2*eta**2), -Xu**2*np.sum(states*f*(1-f))/kT

thermal_change = {}
for temperature in (77, 300):
    difference, response = thermal(density, temperature)
    assert abs(difference/response - 1) < 1e-3
    thermal_change[temperature] = response
quadrature_shift = thermal(density, 77, 160)[1] - thermal_change[77]
assert abs(quadrature_shift) < 1e-5*abs(keyes)
dilute = 1e-5
assert abs(thermal(dilute, 300)[0]/(-dilute*Xu**2/(6*kB*300)) - 1) < 3e-3

# ---------- shear coupling of the two lowest bands near X ----------
k0 = valley_offset*2*np.pi/lattice
half_gap = hb2*k0**2/mass_l
gap = 2*half_gap
inverse_M = 1/mass_t - 1
r = mass_t*inverse_M

def lower_band(kx, ky, kz, s):
    coupling = s + hb2*kx*ky*inverse_M
    return (hb2/2*(kz**2/mass_l + (kx**2+ky**2)/mass_t)
            - np.sqrt((hb2*k0*kz/mass_l)**2 + coupling**2))

def valley_data(s):
    best = minimize_scalar(lambda k: lower_band(0, 0, k, s),
                           bounds=(0.5*k0, 1.5*k0), method='bounded',
                           options={'xatol': 1e-10})
    center, dk = np.array([0, 0, best.x]), 0.01
    hess = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            for si in (1, -1):
                for sj in (1, -1):
                    k = center.copy()
                    k[i] += si*dk
                    k[j] += sj*dk
                    hess[i, j] += si*sj*lower_band(*k, s)/(4*dk**2)
    return best.fun, hess

gamma = 1e-3
bottom0, hess0 = valley_data(0.0)
bottom1, hess1 = valley_data(X_shear*gamma)
bottom2, _ = valley_data(2*X_shear*gamma)
kappa = X_shear*gamma/half_gap
assert abs((bottom1-bottom0)/(-gap*kappa**2/4) - 1) < 1e-3
assert abs((bottom2-bottom0)/(bottom1-bottom0) - 4) < 1e-2
transverse = np.linalg.eigvalsh(hess1[:2, :2])*mass_t/hb2
assert np.allclose(transverse, [1-r*kappa, 1+r*kappa], atol=1e-5)
assert abs(hess1[2, 2]*mass_l/hb2 - (1-kappa**2)) < 1e-5
mass_ratio = (np.linalg.det(hess0)/np.linalg.det(hess1))**(1/3)
shear_shift = np.array([0, 0, 0, 0, 1, 1])*(bottom1-bottom0)
ratios = np.array([1, 1, 1, 1, mass_ratio, mass_ratio])
C44_band = 2*(gas(shear_shift, density, ratios)[0]-energy0)/gamma**2
C44_leading = -2*density*X_shear**2/(3*gap)
C44_formula = C44_leading*(1 + 4*(1+r**2)*EF/(5*gap))
assert abs(C44_band/C44_formula - 1) < 5e-3   # next order in shear strain

# ---------- unscreened exchange inside each valley, isotropic mass ----------
cut = 60.0
integral = quad(lambda x: spherical_jn(1, x)**2/x, 1e-9, cut, limit=400)[0]
integral += 1/(4*cut**2)                      # averaged oscillating tail
kF = (3*np.pi**2*n_valley)**(1/3)
exchange_direct = -9*np.pi*n_valley**2/kF**2*integral*coulomb
exchange_coeff = -0.75*(3/np.pi)**(1/3)*coulomb
assert abs(exchange_direct/(exchange_coeff*n_valley**(4/3)) - 1) < 1e-3
x_exchange = D*abs(4/9*exchange_coeff*n_valley**(-2/3))
enhancement = 1/(1-x_exchange)

def valley_energy(n):
    return 0.6*n*(n/amp)**(2/3) + exchange_coeff*n**(4/3)

def transfer_energy(moved):
    return (2*valley_energy(n_valley-moved) + 2*valley_energy(n_valley+moved)
            - 4*valley_energy(n_valley) - 4*moved*Xu*eta)

best = minimize_scalar(transfer_energy, bounds=(0, 0.5*n_valley),
                       method='bounded', options={'xatol': 1e-12})
assert abs(best.fun/(2*eta**2)/(keyes*enhancement) - 1) < 2e-3

# ---------- output ----------
def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("Electron density", density*1e21, "cm^-3", '.2e')
show("Longitudinal mass (rough)", mass_l, "m0")
show("Transverse mass (rough)", mass_t, "m0")
show("Deformation potential Xu (rough)", Xu, "eV")
show("Deformation potential Xd (rough)", Xd, "eV")
show("Density-of-states mass of one valley", mass_d, "m0")
show("Fermi energy EF", EF*1e3, "meV")
show("One-valley density of states D", D, "eV^-1 nm^-3")
show("k-grid count / analytic valley density", counted/n_valley, fmt='.5f')
show("C' change, Keyes formula", keyes*GPa, "GPa")
show("C' change, energy differences", C_prime*GPa, "GPa")
show("C11 change, energy differences", C11*GPa, "GPa")
show("C12 change, energy differences", C12*GPa, "GPa")
show("C44 change, rigid shifts, magnitude", abs(C44)*GPa, "GPa", '.1e')
show("Shift of C' change on doubling strain step", step_shift*GPa, "GPa", '.1e')
show("Host C' (rough)", C_prime_host, "GPa")
show("C' change / host C'", 100*keyes*GPa/C_prime_host, "%", '.2g')
show("C' change ratio for 8 times the density", density_ratio, fmt='.4f')
show("C44 change for four <111> valleys", C44_diag*GPa, "GPa")
show("Strain eta for transfer example", eta, fmt='.1e')
show("Fraction leaving each raised valley", 100*transfer, "%", '.3g')
show("Kinetic cost / potential energy change", kinetic_cost/potential_gain)
show("Strain eta that empties raised valleys", 100*eta_empty, "%", '.3g')
for temperature, value in thermal_change.items():
    show(f"C' change at {temperature} K", value*GPa, "GPa")
    show(f"C' change at {temperature} K / value at 0 K", value/keyes)
show("Quadrature shift at 77 K, 160 vs 240 points", quadrature_shift*GPa,
     "GPa", '.1e')
show("Shear deformation potential (rough)", X_shear, "eV")
show("Valley distance from X (rough)", valley_offset, "2pi/a")
show("Lattice constant a (rough)", lattice, "nm")
show("Two-band splitting at the minimum", gap, "eV")
show("Transverse coupling ratio r", r)
show("C44 change, quadratic valley shift only", C44_leading*GPa, "GPa")
show("C44 change, shift and mass, formula", C44_formula*GPa, "GPa")
show("C44 change, shift and mass, numerical", C44_band*GPa, "GPa")
show("Host C44 (rough)", C44_host, "GPa")
show("Two-band C44 change / host C44", 100*C44_formula*GPa/C44_host, "%", '.2g')
show("Two-band C44 change / Keyes C' change", C44_formula/keyes, fmt='.3g')
show("Relative permittivity (rough)", permittivity)
show("Unscreened exchange parameter x", x_exchange, fmt='.3g')
show("Exchange-only enhancement 1/(1-x)", enhancement, fmt='.3g')
show("Electronic stress, size of strain-measure terms", stress*GPa, "GPa", '.2g')
show("Dopant atoms / silicon atoms", 100*density*lattice**3/8, "%", '.2g')
show("Sound frequency", frequency/1e6, "MHz")
show("Intervalley time (rough)", tau_valley*1e12, "ps")
show("Angular frequency times intervalley time",
     2*np.pi*frequency*tau_valley, fmt='.2g')
print("ALL CHECKS PASSED")
```

Output:

```
Electron density: 5.00e+19 cm^-3
Longitudinal mass (rough): 0.92 m0
Transverse mass (rough): 0.19 m0
Deformation potential Xu (rough): 9 eV
Deformation potential Xd (rough): 1 eV
Density-of-states mass of one valley: 0.3214 m0
Fermi energy EF: 46.63 meV
One-valley density of states D: 0.2681 eV^-1 nm^-3
k-grid count / analytic valley density: 0.99954
C' change, Keyes formula: -3.479 GPa
C' change, energy differences: -3.479 GPa
C11 change, energy differences: -4.639 GPa
C12 change, energy differences: 2.319 GPa
C44 change, rigid shifts, magnitude: 0.0e+00 GPa
Shift of C' change on doubling strain step: 8.1e-05 GPa
Host C' (rough): 50 GPa
C' change / host C': -7 %
C' change ratio for 8 times the density: 2.0000
C44 change for four <111> valleys: -1.77 GPa
Strain eta for transfer example: 1.0e-04
Fraction leaving each raised valley: 2.89 %
Kinetic cost / potential energy change: -0.5
Strain eta that empties raised valleys: 0.44 %
C' change at 77 K: -3.415 GPa
C' change at 77 K / value at 0 K: 0.9817
C' change at 300 K: -2.592 GPa
C' change at 300 K / value at 0 K: 0.7451
Quadrature shift at 77 K, 160 vs 240 points: 1.1e-14 GPa
Shear deformation potential (rough): 7 eV
Valley distance from X (rough): 0.15 2pi/a
Lattice constant a (rough): 0.543 nm
Two-band splitting at the minimum: 0.499 eV
Transverse coupling ratio r: 0.81
C44 change, quadratic valley shift only: -0.5244 GPa
C44 change, shift and mass, formula: -0.5893 GPa
C44 change, shift and mass, numerical: -0.5901 GPa
Host C44 (rough): 80 GPa
Two-band C44 change / host C44: -0.74 %
Two-band C44 change / Keyes C' change: 0.169
Relative permittivity (rough): 12
Unscreened exchange parameter x: 0.257
Exchange-only enhancement 1/(1-x): 1.35
Electronic stress, size of strain-measure terms: 0.032 GPa
Dopant atoms / silicon atoms: 0.1 %
Sound frequency: 50 MHz
Intervalley time (rough): 10 ps
Angular frequency times intervalley time: 0.0031
ALL CHECKS PASSED
```
